# Polarized A, B and C transition strengths in quasi-cubic wurtzite GaN: verification in Python

```python
"""Zone-centre interband strengths of wurtzite GaN, quasi-cubic model.

Result under test, for H = Dcr*Lz^2 + (Dso/3)*L.sigma (electron energies):
  E9 = Dcr + Dso/3,  E7(+/-) = (d +/- R)/2,
  d = Dcr - Dso/3,  t = sqrt(2)*Dso/3,  R = sqrt(d^2 + 4 t^2),
  weight of Lz=+/-1 character in Gamma7(+/-): w = (1 +/- d/R)/2,
  strengths: Gamma9 (perp 1/2, par 0); Gamma7 (perp w/2, par 1-w).
Dcr: crystal-field splitting; Dso: spin-orbit splitting; both in meV.
perp, par: light polarization perpendicular or parallel to the c axis (z).
Strength: half the sum over a Kramers doublet and both conduction spins
of |momentum matrix element|^2, in units of |P|^2.
"""
import numpy as np
from scipy import constants as const

# Cartesian orbital angular momentum, (L_k)_ij = -i eps_kij, and Pauli matrices
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k] = 1.0
    levi[i, k, j] = -1.0
L = -1j * levi
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])

# dipole[e] maps the six valence states (X,Y,Z times spin) to two S spins
dipole = np.zeros((3, 2, 6))
for axis in range(3):
    for spin in range(2):
        dipole[axis, spin, 2 * axis + spin] = 1.0
X_POL, Y_POL, Z_POL = np.eye(3)


def hamiltonian(dcr, so_par, so_perp):
    """Valence matrix with separate axial and transverse spin-orbit terms."""
    return (dcr * np.kron(L[2] @ L[2], np.eye(2))
            + so_par * np.kron(L[2], pauli[2])
            + so_perp * (np.kron(L[0], pauli[0]) + np.kron(L[1], pauli[1])))


def quasi_cubic(dcr, dso):
    return hamiltonian(dcr, dso / 3, dso / 3)


def levels(h):
    return np.linalg.eigvalsh(h)[::-1].reshape(3, 2).mean(axis=1)


def strengths(h, pol):
    """Direct doublet sums, highest valence doublet first."""
    vec = np.linalg.eigh(h)[1][:, ::-1]
    amp = np.tensordot(pol, dipole, axes=1) @ vec
    return 0.5 * (abs(amp) ** 2).sum(axis=0).reshape(3, 2).sum(axis=1)


def formula(dcr, dso):
    """Rows Gamma9, Gamma7+, Gamma7-: energy, perp and par strength."""
    d, t = dcr - dso / 3, np.sqrt(2) * dso / 3
    root = np.sqrt(d * d + 4 * t * t)
    rows = [[dcr + dso / 3, 0.5, 0.0]]
    for sign in (1, -1):
        w = 0.5 * (1 + sign * d / root)
        rows.append([0.5 * (d + sign * root), w / 2, 1 - w])
    return np.array(rows)


# Energies, strengths and level order against direct diagonalization
for dcr, dso in [(10, 17), (17, 10), (25, 12), (3, 30), (-20, 15), (-200, 19)]:
    h = quasi_cubic(dcr, dso)
    order = [0, 1, 2] if dcr > 0 else [1, 0, 2]
    ref = formula(dcr, dso)[order]
    assert np.allclose(levels(h), ref[:, 0], atol=1e-9)
    assert np.allclose(strengths(h, X_POL), ref[:, 1], atol=1e-9)
    assert np.allclose(strengths(h, Y_POL), ref[:, 1], atol=1e-9)
    assert np.allclose(strengths(h, Z_POL), ref[:, 2], atol=1e-9)
    assert abs(strengths(h, X_POL).sum() - 1) < 1e-9
    assert abs(strengths(h, Z_POL).sum() - 1) < 1e-9
    angle = 0.7
    tilted = np.cos(angle) * Z_POL + np.sin(angle) * X_POL
    law = np.cos(angle) ** 2 * ref[:, 2] + np.sin(angle) ** 2 * ref[:, 1]
    assert np.allclose(strengths(h, tilted), law, atol=1e-9)

# Cubic limit: isotropic quartet 2/3 and split-off doublet 1/3
for pol in (X_POL, Z_POL):
    cubic = strengths(quasi_cubic(0, 17), pol)
    assert np.allclose([cubic[:2].sum(), cubic[2]], [2 / 3, 1 / 3], atol=1e-9)
# Weak spin-orbit limit; residual mixing is of order (Dso/Dcr)^2
weak = quasi_cubic(10, 1e-3)
assert np.allclose(strengths(weak, X_POL), [0.5, 0.5, 0], atol=1e-6)
assert np.allclose(strengths(weak, Z_POL), [0, 0, 1], atol=1e-6)

# Selection rules for cell functions with a threefold axis and a mirror,
# but no inversion centre; derivatives by complex step, integrals by quadrature
def gauss(x, y, z):
    return np.exp(-(x * x + y * y + z * z) / 2)


def cubic_inv(x, y):
    return x ** 3 - 3 * x * y * y


def s_fun(x, y, z):
    return (1 + 0.3 * z + 0.2 * cubic_inv(x, y)) * gauss(x, y, z)


def x_fun(x, y, z):
    return (x * (1 + 0.2 * z) + 0.4 * (x * x - y * y)) * gauss(x, y, z)


def y_fun(x, y, z):
    return (y * (1 + 0.2 * z) - 0.8 * x * y) * gauss(x, y, z)


def z_fun(x, y, z):
    return (z + 0.3 * cubic_inv(x, y)) * gauss(x, y, z)


node, weight = np.polynomial.hermite.hermgauss(12)
grid = np.meshgrid(node, node, node, indexing="ij")
w1 = weight * np.exp(node ** 2)
w3 = w1[:, None, None] * w1[None, :, None] * w1[None, None, :]
gradient = np.zeros((3, 3))
for axis in range(3):
    shifted = [g + (1e-20j if n == axis else 0) for n, g in enumerate(grid)]
    for orb, fun in enumerate((x_fun, y_fun, z_fun)):
        slope = fun(*shifted).imag / 1e-20
        gradient[axis, orb] = (w3 * s_fun(*grid) * slope).sum()
assert np.allclose(gradient - np.diag(np.diag(gradient)), 0, atol=1e-9)
assert abs(gradient[0, 0] - gradient[1, 1]) < 1e-9
assert abs(gradient[0, 0]) > 0.1 and abs(gradient[2, 2]) > 0.1
assert abs(gradient[0, 0] - gradient[2, 2]) > 1e-3  # par is independent

# Worked example: rough typical GaN inputs
Dcr, Dso = 10.0, 17.0          # meV
E_A, kane = 3.50, 15.0         # eV
h0 = quasi_cubic(Dcr, Dso)
energy = levels(h0)
perp, par = strengths(h0, X_POL), strengths(h0, Z_POL)
d, t = Dcr - Dso / 3, np.sqrt(2) * Dso / 3
R = np.hypot(d, 2 * t)
AB, AC = energy[0] - energy[1], energy[0] - energy[2]
photon = E_A + (energy[0] - energy) / 1000
wavelength = const.h * const.c / (const.e * photon) * 1e9
assert abs(par[1] - (1 - energy[1] / (energy[1] - energy[2]))) < 1e-9

# If Dcr > 0, the two splittings give the parameter pair but not its assignment
pair = np.sort(np.roots([1, -(AB + AC), 1.5 * AB * AC]).real)
assert np.allclose(pair, sorted([Dcr, Dso]), atol=1e-8)
h_swap = quasi_cubic(Dso, Dcr)
e_swap = levels(h_swap)
assert np.allclose(e_swap[0] - e_swap, energy[0] - energy, atol=1e-9)
perp_swap, par_swap = strengths(h_swap, X_POL), strengths(h_swap, Z_POL)
assert abs(par_swap[1] - par[1]) > 0.1


def pair_strengths(h, exchange, pol):
    """Electron-hole pairs with one common envelope; exchange raises singlets.
    Removing a valence electron gives minus the transposed valence matrix."""
    bright = dipole.reshape(3, 12)
    hp = np.kron(np.eye(2), -h.T) + exchange * bright.T @ bright / 2
    vec = np.linalg.eigh(hp)[1]
    amp = vec.conj().T @ (pol @ bright)
    return 0.5 * (abs(amp) ** 2).reshape(3, 4).sum(axis=1)


assert np.allclose(pair_strengths(h0, 0, X_POL), perp, atol=1e-9)
assert np.allclose(pair_strengths(h0, 0, Z_POL), par, atol=1e-9)
exchange = 1.0                 # meV, rough singlet-triplet splitting
perp_ex = pair_strengths(h0, exchange, X_POL)
par_ex = pair_strengths(h0, exchange, Z_POL)
assert perp_ex[0] < perp[0] and abs(perp_ex.sum() - 1) < 1e-9

# Other neglected effects, rough GaN inputs
strain_xx, D3, D4, c_ratio = -0.001, 6.0, -3.0, 0.26   # D3, D4 in eV
strain_zz = -2 * c_ratio * strain_xx
strain_shift = 1000 * (D3 * strain_zz + 2 * D4 * strain_xx)
h_strain = quasi_cubic(Dcr + strain_shift, Dso)
perp_st, par_st = strengths(h_strain, X_POL), strengths(h_strain, Z_POL)
e_st = levels(h_strain)
h_aniso = hamiltonian(Dcr, Dso / 3, 1.2 * Dso / 3)
perp_an, par_an = strengths(h_aniso, X_POL), strengths(h_aniso, Z_POL)
m_e, m_h, eps_r, A5 = 0.20, 1.0, 9.5, 3.0
mu = m_e * m_h / (m_e + m_h)
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
a0 = const.physical_constants["Bohr radius"][0] * 1e9
binding = 1000 * rydberg * mu / eps_r ** 2
radius = a0 * eps_r / mu
# mean transverse k^2 of a hydrogenic 1s envelope is 2/(3 radius^2)
k_coupling = 1000 * rydberg * A5 * (2 / 3) * (a0 / radius) ** 2
width = 20.0                   # meV, rough room-temperature linewidth


def show(label, values, digits=4):
    print(label + ": " + ", ".join(f"{v:.{digits}f}" for v in values))


print("GaN inputs are rough typical values; lists run A, B, C")
print(f"Dcr = {Dcr:.1f} meV, Dso = {Dso:.1f} meV")
print(f"A transition = {E_A:.2f} eV, Kane energy = {kane:.1f} eV")
print(f"d = {d:.3f} meV, t = {t:.3f} meV, R = {R:.3f} meV")
show("valence energies E9, E7+, E7- (meV)", energy, 3)
print(f"splittings: A-B {AB:.3f}, B-C {AC-AB:.3f}, A-C {AC:.3f} meV")
show("Lz=+/-1 weight (no unit)", 1 - par)
show("Lz=0 weight (no unit)", par)
show("transition energies (eV)", photon)
show("wavelengths (nm)", wavelength, 2)
show("strength perp to c (units |P|^2)", perp)
show("strength par to c (units |P|^2)", par)
show("Kane energy x strength, perp (eV)", kane * perp, 2)
show("Kane energy x strength, par (eV)", kane * par, 2)
print(f"pair from splittings: {pair[0]:.3f} and {pair[1]:.3f} meV")
show("exchanged Dcr,Dso: perp (units |P|^2)", perp_swap)
show("exchanged Dcr,Dso: par (units |P|^2)", par_swap)
print("Neglected effects (rough inputs)")
print(f"in-plane strain = {100*strain_xx:.2f} %, D3 = {D3:.1f} eV, "
      f"D4 = {D4:.1f} eV")
print(f"C13/C33 = {c_ratio:.2f}, axial strain = {100*strain_zz:.3f} %")
print(f"strain shift of Dcr = {strain_shift:.2f} meV")
print(f"strained A-B splitting = {e_st[0]-e_st[1]:.3f} meV")
show("strained perp (units |P|^2)", perp_st)
show("strained par (units |P|^2)", par_st)
print("transverse spin-orbit constant raised by 20 %:")
show("  perp (units |P|^2)", perp_an)
show("  par (units |P|^2)", par_an)
print(f"par strength factor if P_par is 10 % larger = {1.1**2:.2f}")
print(f"electron-hole exchange = {exchange:.1f} meV")
show("with exchange: perp (units |P|^2)", perp_ex)
show("with exchange: par (units |P|^2)", par_ex)
print(f"masses m_e = {m_e:.2f}, m_h = {m_h:.2f} m0; permittivity {eps_r:.1f}")
print(f"exciton binding = {binding:.1f} meV, radius = {radius:.2f} nm")
print(f"valence parameter |A5| = {A5:.1f} (no unit)")
print(f"valence coupling at exciton k = {k_coupling:.1f} meV")
print(f"linewidth at 300 K = {width:.0f} meV")
print(f"A-B splitting / linewidth = {AB/width:.2f}")
print(f"conduction-valence mixing t/E_A = {t/(1000*E_A):.5f}")
print("all good")
```

Printed output:

```
GaN inputs are rough typical values; lists run A, B, C
Dcr = 10.0 meV, Dso = 17.0 meV
A transition = 3.50 eV, Kane energy = 15.0 eV
d = 4.333 meV, t = 8.014 meV, R = 16.603 meV
valence energies E9, E7+, E7- (meV): 15.667, 10.468, -6.135
splittings: A-B 5.198, B-C 16.603, A-C 21.802 meV
Lz=+/-1 weight (no unit): 1.0000, 0.6305, 0.3695
Lz=0 weight (no unit): 0.0000, 0.3695, 0.6305
transition energies (eV): 3.5000, 3.5052, 3.5218
wavelengths (nm): 354.24, 353.72, 352.05
strength perp to c (units |P|^2): 0.5000, 0.3152, 0.1848
strength par to c (units |P|^2): 0.0000, 0.3695, 0.6305
Kane energy x strength, perp (eV): 7.50, 4.73, 2.77
Kane energy x strength, par (eV): 0.00, 5.54, 9.46
pair from splittings: 10.000 and 17.000 meV
exchanged Dcr,Dso: perp (units |P|^2): 0.5000, 0.4558, 0.0442
exchanged Dcr,Dso: par (units |P|^2): 0.0000, 0.0884, 0.9116
Neglected effects (rough inputs)
in-plane strain = -0.10 %, D3 = 6.0 eV, D4 = -3.0 eV
C13/C33 = 0.26, axial strain = 0.052 %
strain shift of Dcr = 9.12 meV
strained A-B splitting = 7.597 meV
strained perp (units |P|^2): 0.5000, 0.4107, 0.0893
strained par (units |P|^2): 0.0000, 0.1785, 0.8215
transverse spin-orbit constant raised by 20 %:
  perp (units |P|^2): 0.5000, 0.3049, 0.1951
  par (units |P|^2): 0.0000, 0.3901, 0.6099
par strength factor if P_par is 10 % larger = 1.21
electron-hole exchange = 1.0 meV
with exchange: perp (units |P|^2): 0.4298, 0.3692, 0.2010
with exchange: par (units |P|^2): 0.0000, 0.3421, 0.6579
masses m_e = 0.20, m_h = 1.00 m0; permittivity 9.5
exciton binding = 25.1 meV, radius = 3.02 nm
valence parameter |A5| = 3.0 (no unit)
valence coupling at exciton k = 8.4 meV
linewidth at 300 K = 20 meV
A-B splitting / linewidth = 0.26
conduction-valence mixing t/E_A = 0.00229
all good
```
